# Size scaling of collisionless charging in perfectly insulating features: a numerical illustration

```python
"""Scaling of steady charging in perfectly insulating plasma-etched holes.

Result illustrated: if all lengths grow by a factor lam, with the same incoming
particle fluxes and energies, the steady potential at corresponding points is
unchanged, surface charge density goes as 1/lam and total charge as lam.
During charging, phi_large(lam*X, t) = phi_small(X, lam*t).
The discretized equations obey this scaling by construction, so comparing two
sizes checks the program and is not independent evidence for the law. The runs
end at corresponding times, before the surface charges are fully steady.

Symbols: radius = hole radius; J = ion current density; TE = electron
temperature in volts; E0 = ion energy in eV at zero potential; KAPPA = relative
permittivity of the oxide; tau = EPS0 * (1 V) / (J * radius), a charging time.
The hole is axisymmetric; particles move in three dimensions, in SI units.
A reflecting cylinder of two hole radii stands for the cell of a hole array.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.ndimage import map_coordinates
from scipy.special import j0, jn_zeros

EPS0, QE, ME = sc.epsilon_0, sc.e, sc.m_e
M_ION = 40.0 * sc.atomic_mass          # argon, rounded mass number
KAPPA, E0, TE, TI = 3.9, 30.0, 4.0, 0.3
FLUX = 1e20                            # ions per m^2 per s
J = QE * FLUX
R_SMALL, R_LARGE = 50e-9, 200e-9
LAM = R_LARGE / R_SMALL


def make_grid(radius, m, depth):
    """m cells per radius; depth of the hole in cells; conductor at z = 0."""
    h, nr, jf = radius / m, 2 * m, m
    jt = jf + depth
    jm = jt + 2 * m
    oxide = np.zeros((nr, jm), bool)
    oxide[:, :jf] = True
    oxide[m:, :jt] = True
    n = (nr + 1) * (jm + 1)
    total, diel = np.zeros((n, n)), np.zeros((n, n))
    for i in range(nr):
        for j in range(jm):
            a = i * (jm + 1) + j
            b = a + jm + 1
            eps = EPS0 * (KAPPA if oxide[i, j] else 1.0)
            links = ((a, b, i + 0.5), (a + 1, b + 1, i + 0.5),
                     (a, a + 1, i + 0.25), (b, b + 1, i + 0.75))
            for p, q, geom in links:
                c = eps * np.pi * h * geom
                for mat in ((total, diel) if oxide[i, j] else (total,)):
                    mat[p, p] += c
                    mat[q, q] += c
                    mat[p, q] -= c
                    mat[q, p] -= c
    free = np.arange(n).reshape(nr + 1, jm + 1)[:, 1:].ravel()
    green = np.zeros((n, n))
    green[np.ix_(free, free)] = np.linalg.inv(total[np.ix_(free, free)])
    edge = np.minimum(np.arange(nr + 1) + 0.5, nr) * h
    area = np.pi * np.diff(np.concatenate(([0.0], edge**2)))
    return SimpleNamespace(radius=radius, m=m, h=h, nr=nr, jf=jf, jt=jt,
                           jm=jm, n=n, green=green, diel=diel, area=area,
                           shape=(nr + 1, jm + 1))


def launch(g, level, rng, n_ion=250, n_el=400):
    """Particles at the upper plane; each carries a current in amperes."""
    rc, top = g.nr * g.h, g.jm * g.h
    r_i = (np.arange(n_ion) + rng.random(n_ion)) / n_ion * rc
    r_e = (np.arange(n_el) + rng.random(n_el)) / n_el * rc
    s_i, s_e = np.sqrt(QE * TI / M_ION), np.sqrt(QE * TE / ME)
    w_i = -np.full(n_ion, np.sqrt(2 * QE * max(E0 - level, 1.0) / M_ION))
    w_e = -s_e * np.sqrt(-2 * np.log(1 - rng.random(n_el)))
    r = np.concatenate((r_i, r_e))
    side = np.concatenate((s_i * rng.standard_normal((2, n_ion)),
                           s_e * rng.standard_normal((2, n_el))), axis=1)
    state = np.array([r, 0 * r, 0 * r + top, side[0], side[1],
                      np.concatenate((w_i, w_e))])
    ratio = np.concatenate((np.full(n_ion, QE / M_ION),
                            np.full(n_el, -QE / ME)))
    boltz = np.exp(min(level / TE, 3.0))
    current = np.concatenate((J * 2 * np.pi * r_i * rc / n_ion,
                              -J * boltz * 2 * np.pi * r_e * rc / n_el))
    return state, ratio, current


def trace(g, phi, state, ratio):
    """Follow particles to the surface; the last 2 percent in flight are dropped."""
    h, m, nr, jm = g.h, g.m, g.nr, g.jm
    rc, top, zt, zf = nr * h, jm * h, g.jt * h, g.jf * h
    dr, dz = np.zeros(g.shape), np.zeros(g.shape)
    dr[:-1] = (phi[1:] - phi[:-1]) / h
    dz[:, :-1] = (phi[:, 1:] - phi[:, :-1]) / h
    dr, dz = dr.ravel(), dz.ravel()
    n0 = ratio.size
    hit, end, ids = np.full(n0, -1), np.zeros((3, n0)), np.arange(n0)
    live = np.vstack((state, ratio))
    for _ in range(800):
        x, y, z, u, v, w, k = live
        dt = 0.5 * h / np.sqrt(u * u + v * v + w * w + 2 * np.abs(k))
        half = 0.5 * dt
        xm, ym, zm = x + half * u, y + half * v, z + half * w
        rm = np.sqrt(xm * xm + ym * ym) + 1e-6 * h
        a, b = rm / h, zm / h
        i = np.minimum(a.astype(int), nr - 1)
        j = np.clip(b.astype(int), 0, jm - 1)
        a, b = a - i, b - j
        f = i * (jm + 1) + j
        kick = -k * dt
        radial = kick * (dr[f] * (1 - b) + dr[f + 1] * b) / rm
        u, v = u + radial * xm, v + radial * ym
        w = w + kick * (dz[f] * (1 - a) + dz[f + jm + 1] * a)
        xn, yn, zn = xm + half * u, ym + half * v, zm + half * w
        r = np.sqrt(xn * xn + yn * yn)
        out = r > rc
        if out.any():                  # mirror at the wall of the cell
            nx, ny = xn[out] / r[out], yn[out] / r[out]
            vr = u[out] * nx + v[out] * ny
            u[out] -= 2 * vr * nx
            v[out] -= 2 * vr * ny
            r[out] = 2 * rc - r[out]
            xn[out], yn[out] = r[out] * nx, r[out] * ny
        solid = (zn < zt) & ((r > g.radius) | (zn < zf))
        done = solid | (zn > top)
        new = np.array([xn, yn, zn, u, v, w, k])
        if done.any():
            s = solid
            above, low = z[s] >= zt, zn[s] < zf
            ir = np.rint(rm[s] / h).astype(int)
            jz = np.rint(zm[s] / h).astype(int)
            ni = np.where(above, np.clip(ir, m, nr),
                          np.where(low, np.minimum(ir, m), m))
            nj = np.where(above, g.jt,
                          np.where(low, g.jf, np.clip(jz, g.jf, g.jt)))
            hit[ids[s]] = ni * (jm + 1) + nj
            speed2 = u[s]**2 + v[s]**2 + w[s]**2
            end[:, ids[s]] = np.array([r[s], zn[s], speed2])
            new, ids = new[:, ~done], ids[~done]
        live = new
        if ids.size <= 0.02 * n0:
            break
    return hit, end


def charge_hole(radius, m, stages, seed, leak=0.0):
    """Charge an initially neutral hole; average over the last stage.

    stages: (duration in s, number of steps); leak: conductivity in S/m."""
    g, rng = make_grid(radius, m, 4 * m), np.random.default_rng(seed)
    q, phi = np.zeros(g.n), np.zeros(g.shape)
    disc = g.area[:m] / g.area[:m].sum()
    stage_floor, stage_charge = [], []
    for duration, steps in stages:
        dt = duration / steps
        q_sum, phi_sum = np.zeros(g.n), np.zeros(g.shape)
        for _ in range(steps):
            level = phi[:, -1] @ g.area / g.area.sum()
            state, ratio, current = launch(g, level, rng)
            hit, _ = trace(g, phi, state, ratio)
            ok = hit >= 0
            q += dt * np.bincount(hit[ok], current[ok], g.n)
            if leak:
                loss = (g.diel @ phi.ravel()).reshape(g.shape)
                loss[:, 0] = 0.0
                q -= dt * leak / (EPS0 * KAPPA) * loss.ravel()
            phi = (g.green @ q).reshape(g.shape)
            q_sum += q
            phi_sum += phi
        stage_floor.append(disc @ phi[:m, g.jf])
        stage_charge.append(q.reshape(g.shape)[:m, g.jf].sum())
    phi_av = phi_sum / stages[-1][1]
    q_av = (q_sum / stages[-1][1]).reshape(g.shape)
    surface = np.concatenate((phi_av[:m, g.jf], phi_av[m, g.jf:g.jt + 1],
                              phi_av[m + 1:, g.jt]))
    drift = ((stage_charge[-1] - stage_charge[-2])
             / (J * g.area[:m].sum() * stages[-1][0]))
    return SimpleNamespace(
        g=g, phi=phi_av, surface=surface, floor=disc @ phi_av[:m, g.jf],
        mouth=phi_av[m, g.jt], early=stage_floor[0], drift=drift,
        q_floor=q_av[:m, g.jf].sum(), q_net=q_av.sum(),
        q_gross=np.abs(q_av).sum(), floor_area=g.area[:m].sum())


# Field solver against the analytic potential of a Bessel charge pattern.
gb = make_grid(R_SMALL, 10, 0)
k_b = jn_zeros(1, 1)[0] / (2 * R_SMALL)
q_b = np.zeros(gb.shape)
q_b[:, gb.jt] = 1e-3 * j0(k_b * np.arange(gb.nr + 1) * gb.h) * gb.area
phi_num = (gb.green @ q_b.ravel()).reshape(gb.shape)[0, gb.jt]
phi_ana = 1e-3 / (EPS0 * k_b * (KAPPA / np.tanh(k_b * R_SMALL)
                                + np.tanh(2 * k_b * R_SMALL)))
bessel_error = abs(phi_num / phi_ana - 1)
assert bessel_error < 0.02             # second-order mesh error


def ion_orbit(length):
    """Ion passing a smooth 20 V hill of width `length`."""
    def rhs(t, s):
        pot = 20 * np.exp(-(s[0]**2 + s[1]**2) / length**2)
        acc = QE / M_ION * 2 * pot / length**2
        return [s[2], s[3], acc * s[0], acc * s[1]]

    def landed(t, s):
        return s[1] / length + 3
    landed.terminal = True
    v0 = np.sqrt(2 * QE * E0 / M_ION)
    sol = solve_ivp(rhs, (0, 50 * length / v0),
                    [0.5 * length, 3 * length, 0, -v0], events=landed,
                    rtol=1e-9, atol=[1e-9 * length] * 2 + [1e-9 * v0] * 2)
    last = sol.y_events[0][0]
    return last[0] / length, sol.t_events[0][0], np.arctan2(last[2], -last[3])


x1, t1, angle1 = ion_orbit(R_SMALL)
x2, t2, angle2 = ion_orbit(R_LARGE)
assert abs(x1 - x2) < 1e-5 and abs(angle1 - angle2) < 1e-5
assert abs(t2 / t1 - LAM) < 1e-5 and abs(x1 - 0.5) > 0.1

# Self-consistent charging: different random particles and time steps.
tau_s, tau_l = EPS0 / (J * R_SMALL), EPS0 / (J * R_LARGE)
small = charge_hole(R_SMALL, 5, [(40 * tau_s, 10), (360 * tau_s, 90),
                                 (160 * tau_s, 40)], 1)
large = charge_hole(R_LARGE, 5, [(40 * tau_l, 12), (360 * tau_l, 84),
                                 (160 * tau_l, 44)], 2)
fine = charge_hole(R_SMALL, 7, [(40 * tau_s, 8), (360 * tau_s, 75),
                                (120 * tau_s, 25)], 3)
g_leak = J * R_SMALL / 3.0             # strong leakage, a deliberate failure
leaky_s = charge_hole(R_SMALL, 5, [(120 * tau_s, 30), (60 * tau_s, 15)],
                      4, g_leak)
leaky_l = charge_hole(R_LARGE, 5, [(120 * tau_l, 30), (60 * tau_l, 15)],
                      5, g_leak)

# Energy conservation of traced particles in the time-averaged field.
g = small.g
level = small.phi[:, -1] @ g.area / g.area.sum()
state, ratio, _ = launch(g, level, np.random.default_rng(6))
hit, end = trace(g, small.phi, state, ratio)
ok = hit >= 0
sign = np.sign(ratio[ok])
pot0 = map_coordinates(small.phi, [state[0, ok] / g.h, state[2, ok] / g.h],
                       order=1, mode='nearest')
pot1 = map_coordinates(small.phi, end[:2, ok] / g.h, order=1, mode='nearest')
kin0 = (state[3:]**2).sum(0)[ok] / (2 * np.abs(ratio[ok]))
kin1 = end[2, ok] / (2 * np.abs(ratio[ok]))
energy_error = np.mean(np.abs(kin1 + sign * pot1 - kin0 - sign * pot0))

# Neglected effects for the small hole.
depth = 4 * R_SMALL
cap = small.q_floor / small.floor
n_t = cap * TE / QE
noise = np.sqrt(QE * TE / cap)
span = int(8 * np.sqrt(n_t)) + 5
count = np.arange(-span, span + 1)
gain, loss_rate = np.ones(count.size), np.exp(count / n_t)
log_p = np.concatenate(([0.0], np.cumsum(np.log(gain[:-1] / loss_rate[1:]))))
prob = np.exp(log_p - log_p.max())
prob /= prob.sum()
mean_n = prob @ count
noise_sum = QE / cap * np.sqrt(prob @ (count - mean_n)**2)
v_ion = np.sqrt(2 * QE * E0 / M_ION)
space_charge = QE * FLUX / v_ion * depth**2 / (2 * EPS0)
sheath_field = E0 / 0.3e-3             # rough sheath thickness 0.3 mm
pressure = 10e-3 * sc.torr             # 10 mTorr
free_path = sc.k * 400 / (pressure * 1e-18)  # rough cross-section 1e-14 cm2
image = (QE / (16 * np.pi * EPS0 * R_SMALL / 10)
         * (KAPPA - 1) / (KAPPA + 1))
field = small.floor / R_SMALL
p = small.phi
peak = max(np.abs(np.diff(p[:, :g.jf + 1], axis=1)).max(),
           np.abs(np.diff(p[:, :g.jf + 1], axis=0)).max(),
           np.abs(np.diff(p[g.m:, :g.jt + 1], axis=1)).max(),
           np.abs(np.diff(p[g.m:, :g.jt + 1], axis=0)).max()) / g.h
barrier, m_ox = 3.1 * QE, 0.42 * ME    # rough values for silica on silicon
b_fn = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * sc.hbar * QE)


def tunnel_current(e_field):
    """Fowler-Nordheim current density in A/m^2."""
    pref = QE**3 * ME / (8 * np.pi * sc.h * barrier * m_ox)
    return pref * e_field**2 * np.exp(-b_fn / e_field)


e_test = 8e8
width = barrier / (QE * e_test)
wkb = quad(lambda s: 2 * width / sc.hbar
           * np.sqrt(2 * m_ox * barrier * (1 - s)), 0, 1)[0]

rms = np.sqrt(np.mean((small.surface - large.surface)**2))
worst = np.abs(small.surface - large.surface).max()
r_floor = large.q_floor / small.q_floor
r_gross = large.q_gross / small.q_gross
dens_s = small.q_floor / small.floor_area
dens_l = large.q_floor / large.floor_area
net_miss = abs(large.q_net / LAM - small.q_net) / small.q_gross

print(f"Hole radii: {R_SMALL*1e9:.0f} and {R_LARGE*1e9:.0f} nm; ratio {LAM:.1f}")
print(f"Small hole depth: {depth*1e9:.0f} nm; floor oxide {R_SMALL*1e9:.0f} nm")
print(f"Ion energy {E0:.0f} eV; transverse ion temperature {TI:.1f} eV")
print(f"Electron temperature {TE:.1f} eV; oxide permittivity {KAPPA:.1f}")
print(f"Ion flux {FLUX*1e-4:.1e} cm^-2 s^-1; current {J*0.1:.2f} mA/cm2")
print(f"Bessel-mode field error: {100*bessel_error:.2f} %")
print(f"Orbit landing x/L, small and large: {x1:.6f}, {x2:.6f}")
print(f"Orbit transit-time ratio: {t2/t1:.6f}")
print(f"Mean particle energy error: {energy_error:.3f} eV")
print(f"Floor potential, small and large: {small.floor:.2f}, {large.floor:.2f} V")
print(f"Mouth potential, small and large: {small.mouth:.2f}, {large.mouth:.2f} V")
print(f"Surface potential difference: rms {rms:.2f}, largest {worst:.2f} V")
print(f"Finer-mesh floor potential: {fine.floor:.2f} V")
print(f"Floor potential shift, finer mesh and shorter run: {fine.floor-small.floor:.2f} V")
print(f"Floor net current / (J * floor area): {small.drift:.3f} small, {large.drift:.3f} large")
print(f"Early times: {40e6*tau_s:.1f} us small, {40e6*tau_l:.1f} us large")
print(f"Early floor potentials: {small.early:.2f}, {large.early:.2f} V")
print(f"Simulated charging times: {560e3*tau_s:.3f}, {560e3*tau_l:.3f} ms")
print(f"Floor charge: {small.q_floor/QE:.0f} e small, {large.q_floor/QE:.0f} e large")
print(f"Floor charge ratio: {r_floor:.3f}")
print(f"Gross charge: {small.q_gross/QE:.0f} e small, {large.q_gross/QE:.0f} e large")
print(f"Gross charge ratio: {r_gross:.3f}")
print(f"Net charge: {small.q_net/QE:.0f} e small, {large.q_net/QE:.0f} e large")
print(f"Net-charge mismatch / gross charge: {net_miss:.4f}")
print(f"Floor charge density: {dens_s*100:.3f}, {dens_l*100:.3f} uC/cm2")
print(f"Leak-test conductivity: {g_leak*0.01:.2e} S/cm")
print(f"Leaky floor potentials: {leaky_s.floor:.2f} small, {leaky_l.floor:.2f} V large")
print(f"Floor charge / floor potential, small: {cap*1e18:.2f} aF")
print(f"Discreteness noise, formula and sum: {noise:.3f}, {noise_sum:.3f} V")
print(f"Space-charge potential: {space_charge*1e6:.2f} uV")
print(f"Sheath-field drop over depth: {sheath_field*depth*1e3:.1f} mV")
print(f"Mean free path at 10 mTorr, 400 K: {free_path*1e3:.2f} mm")
print(f"Depth / mean free path: {depth/free_path:.1e}")
print(f"Image energy at {R_SMALL*1e8:.0f} nm from oxide: {image*1e3:.1f} meV")
print(f"Ion transit time over depth: {depth/v_ion*1e12:.1f} ps")
print(f"Mean field through floor oxide: {field*1e-8:.2f} MV/cm")
print(f"Largest oxide field component along mesh edges: {peak*1e-8:.2f} MV/cm")
print(f"Tunnel current at mean field: {tunnel_current(field)*1e-4:.1e} A/cm2")
print(f"Tunnel current if mesh peak were at conductor: {tunnel_current(peak)*1e-4:.1e} A/cm2")
print(f"Radius for 10 MV/cm mean floor field: {small.floor/1e9*1e9:.1f} nm")

# Charging tolerances cover Monte Carlo noise and unequal time steps.
assert energy_error < 0.5
assert abs(small.floor - large.floor) < 1.5 and rms < 2.0
assert small.floor > 5.0
assert abs(small.drift) < 0.15 and abs(large.drift) < 0.15
assert abs(small.early - large.early) < 1.0
assert small.early < 0.75 * small.floor
assert abs(r_floor / LAM - 1) < 0.12 and abs(r_gross / LAM - 1) < 0.12
assert abs(dens_l * LAM / dens_s - 1) < 0.12 and net_miss < 0.10
assert abs(fine.floor - small.floor) < 0.15 * E0
assert leaky_l.floor - leaky_s.floor > 1.5
assert abs(noise_sum / noise - 1) < 0.02
assert abs(wkb / (b_fn / e_test) - 1) < 1e-6
print("ALL CHECKS PASSED")
```

Running it gives:

```
Hole radii: 50 and 200 nm; ratio 4.0
Small hole depth: 200 nm; floor oxide 50 nm
Ion energy 30 eV; transverse ion temperature 0.3 eV
Electron temperature 4.0 eV; oxide permittivity 3.9
Ion flux 1.0e+16 cm^-2 s^-1; current 1.60 mA/cm2
Bessel-mode field error: 0.30 %
Orbit landing x/L, small and large: 2.735907, 2.735907
Orbit transit-time ratio: 4.000000
Mean particle energy error: 0.198 eV
Floor potential, small and large: 30.30, 30.44 V
Mouth potential, small and large: -1.80, -2.02 V
Surface potential difference: rms 0.35, largest 0.62 V
Finer-mesh floor potential: 29.47 V
Floor potential shift, finer mesh and shorter run: -0.84 V
Floor net current / (J * floor area): -0.074 small, -0.074 large
Early times: 442.1 us small, 110.5 us large
Early floor potentials: 3.49, 3.46 V
Simulated charging times: 6.190, 1.547 ms
Floor charge: 1502 e small, 5975 e large
Floor charge ratio: 3.978
Gross charge: 4554 e small, 18290 e large
Gross charge ratio: 4.016
Net charge: 2312 e small, 9392 e large
Net-charge mismatch / gross charge: 0.0079
Floor charge density: 3.783, 0.941 uC/cm2
Leak-test conductivity: 2.67e-09 S/cm
Leaky floor potentials: 1.18 small, 4.25 V large
Floor charge / floor potential, small: 7.94 aF
Discreteness noise, formula and sum: 0.284, 0.284 V
Space-charge potential: 3.01 uV
Sheath-field drop over depth: 20.0 mV
Mean free path at 10 mTorr, 400 K: 4.14 mm
Depth / mean free path: 4.8e-05
Image energy at 5 nm from oxide: 42.6 meV
Ion transit time over depth: 16.6 ps
Mean field through floor oxide: 6.06 MV/cm
Largest oxide field component along mesh edges: 8.27 MV/cm
Tunnel current at mean field: 2.1e-10 A/cm2
Tunnel current if mesh peak were at conductor: 1.6e-05 A/cm2
Radius for 10 MV/cm mean floor field: 30.3 nm
ALL CHECKS PASSED
```
